# Field-Lowered Hopping Barrier and the Bend in Anodic Current

## The field that removes the barrier

Let an ion of charge $q>0$ sit in the cosine potential

$$V(x)=\frac W2\left[1-\cos\frac{\pi x}{a}\right]-qEx .$$

Without field the wells are $2a$ apart, the saddles lie a distance $a$ from each well, and the barrier is $W$. The slope is

$$V'(x)=\frac{\pi W}{2a}\sin\frac{\pi x}{a}-qE .$$

Choose the special field $E_c=\pi W/(2qa)$. Then $V'=(\pi W/2a)[\sin(\pi x/a)-1]\le 0$ everywhere: the potential never rises along the force, and the forward barrier is zero. The usual linear law, $W-qaE$, gives at this field

$$W-qaE_c=W\left(1-\frac{\pi}{2}\right)\approx-0.57\,W .$$

So the linear law lowers the barrier too much, and a positive correction of about $0.57\,W$ is missing at $E_c$. The same correction at smaller fields bends the logarithm of the current.

## Conventions

The axis $x$ points along the force, so for a negative ion it points against the electric field; $q=ze$ and $E$ are magnitudes. $E$ is the field that acts on the ion. If it is a constant multiple $\gamma$ of the mean field in the oxide, replace $E$ by $\gamma E$; a factor that itself varies with field would add its own curvature. With energies in eV, lengths in nm and fields in V/nm, $qaE$ is numerically $zaE$, and 1 V/nm is 10 MV/cm.

## The barrier at any field below $E_c$

Define $f=E/E_c=2qaE/(\pi W)$, with $0\le f<1$. Setting $V'=0$ gives $\sin(\pi x/a)=f$. With $s=\arcsin f$, the two solutions in one period are

$$x_m=\frac{a s}{\pi},\qquad x_M=a-\frac{a s}{\pi}.$$

Since $V''=(\pi^2W/2a^2)\cos(\pi x/a)$ is positive at $x_m$ and negative at $x_M$, the first is the well and the second the forward saddle. Their cosines are $\cos s$ and $-\cos s$, so

$$W_+=V(x_M)-V(x_m)=W\cos s-qaE\left(1-\frac{2s}{\pi}\right).$$

Insert $qaE=\pi Wf/2$, $\cos s=\sqrt{1-f^2}$ and $\pi/2-s=\arccos f$:

$$\boxed{W_+=W\,b(f),\qquad b(f)=\sqrt{1-f^2}-f\arccos f .}$$

For the backward jump, the saddle is at $x_M-2a$. The cosine repeats after $2a$ while the field term rises by $2qaE$, hence $W_-=W_++2qaE$.

## Why the correction is positive

Differentiate $b$. The square root contributes $-f/\sqrt{1-f^2}$, and $-f\arccos f$ contributes $-\arccos f+f/\sqrt{1-f^2}$. The fractions cancel:

$$b'(f)=-\arccos f,\qquad b''(f)=\frac{1}{\sqrt{1-f^2}}>0 .$$

The binomial series $b''=1+f^2/2+\dots$ has positive coefficients. Integrating twice with $b(0)=1$ and $b'(0)=-\pi/2$ gives

$$b=1-\frac{\pi}{2}f+\frac{f^2}{2}+\frac{f^4}{24}+\dots$$

Every term after the linear one is positive. In the original variables,

$$W_+=W-qaE+\frac{2q^2a^2E^2}{\pi^2W}+O(E^4).$$

The physical reason is a shrinking activation distance. From $b'$,

$$\frac{dW_+}{dE}=-\frac{2qa}{\pi}\arccos f=-q(x_M-x_m).$$

The field pushes the well forward and the saddle backward, so each further increase of field does less work on the way to the saddle. The quadratic coefficient can be traced in the same way. Both stationary points have curvature of magnitude $k=\pi^2W/(2a^2)$ at zero field. A force $qE$ lowers the relaxed well by $(qE)^2/(2k)$ and raises the relaxed saddle by the same amount, relative to their unshifted positions. The sum, $(qE)^2/k$, is the quadratic term above.

In the opposite limit put $\delta=1-f\ll1$. Then $d^2b/d\delta^2\approx(2\delta)^{-1/2}$. Both $b$ and its first derivative vanish at $\delta=0$, so two integrations give

$$W_+\approx\frac{2\sqrt2}{3}\,W\,(1-f)^{3/2}.$$

The barrier closes smoothly, but rate theory has failed before that point: separate hops require $W_+\gg kT$.

## From barrier to current

Let $N$ be the density of mobile ions and $\nu$ the attempt frequency. A layer one well spacing thick holds $2aN$ ions per area, so the net current density is

$$i=2aqN\nu\left(e^{-W_+/kT}-e^{-W_-/kT}\right).$$

Taking out the forward exponential, with $y=2qaE/kT$,

$$\boxed{\ln i=\ln(2aqN\nu)-\frac{W_+}{kT}+\ln\left(1-e^{-y}\right).}$$

This is also the form to implement, because it avoids subtracting two tiny exponentials, which may underflow. At small $y$, compute $1-e^{-y}$ as $-\mathrm{expm1}(-y)$ to keep its digits. Hold $N$, $\nu$ and $T$ fixed. Since $d\ln(1-e^{-y})/dy=1/(e^y-1)$,

$$\frac{d^2\ln i}{dE^2}=-\frac{4q^2a^2}{\pi^2WkT\sqrt{1-f^2}}-\left(\frac{2qa}{kT}\right)^2\frac{e^y}{(e^y-1)^2}<0 .$$

The logarithm of the current is therefore strictly concave for $0<E<E_c$. Three statements follow:

- The curve lies below every one of its tangents, apart from the point of contact.
- It lies below the high-field line $\ln(2aqN\nu)-W/kT+qaE/kT$, because both the barrier correction and the back-jump term reduce $\ln i$.
- It lies above a chord between two of its points. "Below a straight line" thus refers to a tangent or to the high-field line, not to a line drawn through two data points.

The back-jump term dominates the curvature at low field and dies out as $e^{-y}$. What remains at high field is the barrier correction.

## The attempt frequency

The attempt frequency follows from the same potential. In classical transition-state theory the rate is the one-way thermal flux at the saddle divided by the well population:

$$\sqrt{\frac{kT}{2\pi m}}\;\frac{e^{-V(x_M)/kT}}{\int_{\rm well}e^{-V/kT}dx}.$$

Approximating the well by a parabola, the integral is $\sqrt{2\pi kT/V''(x_m)}\,e^{-V(x_m)/kT}$. The rate becomes $\nu e^{-W_+/kT}$ with $\nu=\sqrt{V''(x_m)/m}/(2\pi)$. Since $V''(x_m)=(\pi^2W/2a^2)\sqrt{1-f^2}$,

$$\nu=\nu_0(1-f^2)^{1/4},\qquad \nu_0=\frac{1}{2a}\sqrt{\frac{W}{2m}} .$$

For strong friction, with diffusion constant $D$, the flux is $J=-De^{-V/kT}\,d(Pe^{V/kT})/dx$, where $P$ is the probability density. Multiply by $e^{V/kT}$ and integrate from the well, where $Pe^{V/kT}=1/\int_{\rm well}e^{-V/kT}dx$, to beyond the saddle, where $P$ is taken as zero:

$$J=\frac{D}{\int_{\rm well}e^{-V/kT}dx\,\int_{\rm saddle}e^{V/kT}dx}
\approx\frac{D\sqrt{V''(x_m)|V''(x_M)|}}{2\pi kT}\,e^{-W_+/kT}.$$

Now the prefactor varies as $(1-f^2)^{1/2}$. Either case adds $p\ln(1-f^2)$ to $\ln i$, with $p=1/4$ or $1/2$. Its second derivative in $f$, $-2p(1+f^2)/(1-f^2)^2$, is negative, so the bend is strengthened: by 1.4 % or 2.8 % at 7 MV/cm in the case below, and by more as the barrier closes. The numbers below keep $\nu=\nu_0$ fixed.

## A worked case: oxide growth on germanium

Take $W=1.0$ eV, $a=0.20$ nm, $z=2$, $N=10^{22}$ cm$^{-3}$ and $T=298.15$ K, so $kT=0.02569$ eV. The mobile ion is oxygen, whose mass gives $\nu_0=4.34\times10^{12}$ Hz and a current prefactor $2aqN\nu_0=5.56\times10^{8}$ A/cm². The barrier would vanish at

$$E_c=\frac{\pi\times1.0}{2\times2\times0.20}=3.927\ \text{V/nm}=39.27\ \text{MV/cm}.$$

At 7 MV/cm, or 0.7 V/nm, $f=0.178$. The linear lowering is $2\times0.20\times0.7=0.280$ eV and the quadratic correction is $2\times0.280^2/\pi^2=0.0159$ eV. All higher terms together add $4\times10^{-5}$ eV, so

$$W_+=1.000-0.280+0.0159=0.736\ \text{eV}=28.6\,kT .$$

The correction looks small beside $W$, but it is $0.618\,kT$. It reduces the current from 0.376 to 0.202 mA/cm², a factor 0.538.

The slope of $\ln i$ at this field is 1.379 per MV/cm, against 1.557 for the high-field line. If the linear law is used to read an activation distance from the local slope, it returns 0.177 nm instead of 0.200 nm, which is 11 % low relative to the true half spacing.

The next table compares the current with the tangent to $\ln i$ drawn at 4 MV/cm.

| Field (MV/cm) | Current (mA/cm²) | Tangent (mA/cm²) |
|---|---|---|
| 4 | 0.00288 | 0.00288 |
| 6 | 0.0502 | 0.0529 |
| 8 | 0.793 | 0.972 |

At 8 MV/cm the current is 0.816 of the extrapolated value. The curvature explains this: at 7 MV/cm it is $-0.02565$ per (MV/cm)², and over 4 MV/cm it gives $-\tfrac12\times0.02565\times4^2\approx-0.21$ in $\ln i$, a factor of about 0.81. With the linear barrier put in place of the full one, all else fixed, the curvature at 7 MV/cm is only $-3\times10^{-9}$ per (MV/cm)². In this model the bend at that field is thus due to the barrier correction.

Growth follows from $\mathrm{Ge}+2\,\mathrm{O}^{2-}\to\mathrm{GeO_2}+4e^-$. If oxygen ions carry all the current and no oxide dissolves, the thickness grows at $i/(4en)$, where $n$ is the number of GeO₂ units per volume. A rough density of 3.6 g/cm³ gives 0.15 nm/s at 7 MV/cm.

## Unequal jump distances can reverse the bend

An amorphous oxide does not offer one jump distance. Consider parallel paths with the same $W$ and a Gaussian spread of half spacings, of mean $a$ and relative standard deviation $\sigma$. Since $\nu_0\propto1/a$, the product $2a\nu_0$ is the same for all paths. Write $G=-W_+/kT$ for one path, and let primes denote derivatives with respect to $E$. The mean forward current is proportional to $Z=\langle e^{G}\rangle$, and

$$(\ln Z)'=\frac{\langle e^GG'\rangle}{Z},\qquad
(\ln Z)''=\frac{\langle e^G(G''+G'^2)\rangle}{Z}-\left[\frac{\langle e^GG'\rangle}{Z}\right]^2 .$$

With averages weighted by current, marked $w$, this is

$$(\ln Z)''=\langle G''\rangle_w+\mathrm{Var}_w(G').$$

The first term bends the curve down. The second bends it up, because paths with long jumps take over as the field rises.

As $E\to0$ the weights are equal, $G'=qa_j/kT$ and $G''=-4q^2a_j^2/(\pi^2WkT)$ for a path with half spacing $a_j$. Using $\langle a_j^2\rangle=a^2(1+\sigma^2)$, cancellation requires

$$\frac{q^2a^2\sigma^2}{(kT)^2}=\frac{4q^2a^2(1+\sigma^2)}{\pi^2WkT}
\quad\Rightarrow\quad \sigma^2=\frac{r}{1-r},\qquad r=\frac{4kT}{\pi^2W}.$$

Here $\sigma=10.3$ %. This limit concerns the forward current; the net current near zero field is governed by back jumps.

At 7 MV/cm the same spread no longer cancels the bend. The mean bend is $-0.0315$ and the slope variance $+0.0141$, leaving $-0.0174$ per (MV/cm)². Two effects are at work. The current-weighted mean half spacing has risen by 10 %, and longer jumps have stronger bends. Also, the slopes of different paths draw together, since for each path

$$\frac{\partial G'}{\partial a_j}=\frac{2q}{\pi kT}\left[\arccos f_j-\frac{f_j}{\sqrt{1-f_j^2}}\right]$$

falls as its reduced field $f_j$ rises. The slope variance was 0.0255 at zero field.

With a 15 % spread the logarithm of the forward current bends upward at lower fields and turns downward at 5.1 MV/cm. With 20 %, the downward curvature at 7 MV/cm is 0.26 of its value without spread. The sign of a measured curvature therefore does not identify the cosine potential by itself.

These results hold for parallel paths, each with a single jump distance. If instead one ion meets unequal jumps one after another, the waiting times add. For forward jumps the current is then proportional to $1/\langle a_je^{-G}\rangle$, and the same differentiation gives $(\ln i)''=\langle G''\rangle_\tau-\mathrm{Var}_\tau(G')$, with averages weighted by waiting time. The short, slow jumps now dominate and the variance bends the curve down: a 20 % spread makes the downward curvature at 7 MV/cm about three times its value without spread.

## Other neglected effects

**Ion motion.** At 7 MV/cm the back jumps are $3\times10^{-10}$ of the forward jumps. The field-dependent prefactor lowers the current by 0.8 % in transition-state theory and by 1.6 % for strong friction.

Quantum motion is estimated at zero field with $u=h\nu_0/kT$. Replacing the classical well population by that of a quantum oscillator multiplies the rate by $2\sinh(u/2)/u$. Averaging the transmission of a parabolic barrier, $1/(1+e^{-2\pi\varepsilon/h\nu_0})$ at energy $\varepsilon$ from its top, over thermal energies gives $(u/2)/\sin(u/2)$. The product, $\sinh(u/2)/\sin(u/2)$, is 1.04.

**Space charge.** Suppose a fraction $10^{-5}$ of the mobile ion charge is uncompensated in a 20 nm film of relative permittivity 6. By Gauss's law the field then changes by 0.12 MV/cm across the film, which shifts the local $\ln i$ by 0.17 at fixed ion density. That 0.17 is the difference between the two faces of the film, not a shift of its current. A steady current is the same at every depth, so the ion density must vary to compensate, by about 18 % across the film. The net charge can stay a uniform $10^{-5}$ of the ion charge only if the compensating charge follows this variation, and the next two numbers assume that it does. At fixed voltage and fixed mean ion density, the changes on the two sides cancel to first order, and $\ln i$ shifts by only about $-0.001$. If instead the field at one face is held at 7 MV/cm, the shift is about 0.08 in magnitude. If the compensating charge is fixed and uniform, the net charge is screened within less than one jump distance of the face where the ions enter, and the field in the bulk is uniform. The shift is then 0.17 in magnitude when the field at the entry face is held, and close to zero when the field at the exit face is held.

**Heating.** The film dissipates 2.8 mW/cm². With an assumed heat transfer of 0.05 W/(cm² K) it warms by 0.06 K. At 0.096 per kelvin, $\ln i$ rises by about 0.005.

**Electron leakage.** For a free-electron emitter at zero temperature and a triangular barrier of height $\phi$, electrons at depth $\varepsilon$ below the Fermi level, counted in energy of motion normal to the surface, contribute, if their transverse energy is taken as unchanged in the oxide,

$$J_e=\frac{4\pi em_e}{h^3}\int_0^\infty\varepsilon\,
\exp\left[-\frac{4\sqrt{2m^*}\,(\phi+\varepsilon)^{3/2}}{3\hbar eE}\right]d\varepsilon .$$

Here $4\pi m_e\varepsilon/h^2$ is the number of occupied transverse states per area, the remaining $1/h$ comes from the flux per unit of normal energy, and the exponent is $-(2/\hbar)\int\sqrt{2m^*(\phi+\varepsilon-eEx)}\,dx$ up to the point where the root vanishes. The upper limit stands for a deep Fermi sea. Conserving transverse momentum instead of transverse energy would halve the leakage for the oxide mass used next. With $m^*=0.5\,m_e$, leakage at 7 MV/cm equals the ionic current for $\phi$ of about 2.5 eV. With such an emitter and a lower injection barrier, electrons carry more current than ions, and the measured total no longer follows the hopping law. During anodic growth the electrons would enter from the electrolyte, which is not a free-electron metal, so the 2.5 eV is only a rough guide there.

## How the model stands beside a real film

Germanium dioxide dissolves in water, so the case supposes a nearly water-free electrolyte. Fields of several MV/cm are roughly typical of anodic films, but $W$, $a$ and $N$ are round model values and not measurements on germanium oxide; $N$ amounts to 24 % of the oxygen in the oxide. The applied 7 MV/cm is 0.7 of an assumed, rough breakdown field of 10 MV/cm, so there is little room to extend the curve upward. An amorphous film has neither equal jump distances nor equal barriers. A spread of barriers was not tested here; for jump distances, even the sign of the consequence depends on how the jumps are connected: with a 20 % spread, parallel paths lose about three quarters of the curvature at 7 MV/cm, while unequal jumps in series roughly triple it. Extrapolating a growth current from low field with this formula therefore requires known spreads of jump distances and barriers, a fixed density of mobile ions, a known local field, growth limited by hops inside the film and not at an interface, and negligible electron leakage. The full set of values is in the numerical output that follows.

## Calculated quantities

```
zero-field barrier W = 1.00 eV
half spacing a = 0.20 nm, charge number z = 2
mobile ion density N = 1.0e+22 cm^-3
temperature = 298.15 K, kT = 0.02569 eV
field where barrier vanishes = 39.27 MV/cm
attempt frequency nu0 = 4.341e+12 Hz
current prefactor i0 = 5.564e+08 A/cm^2
Table: field MV/cm | barrier eV | distance nm |
  current mA/cm^2 | tangent from 4 MV/cm, mA/cm^2
  4 | 0.8452 | 0.1870 | 2.8754e-03 | 2.8754e-03
  5 | 0.8081 | 0.1837 | 1.2173e-02 | 1.2329e-02
  6 | 0.7717 | 0.1805 | 5.0242e-02 | 5.2863e-02
  7 | 0.7359 | 0.1772 | 2.0213e-01 | 2.2666e-01
  8 | 0.7008 | 0.1739 | 7.9258e-01 | 9.7185e-01
current/tangent at 8 MV/cm = 0.816
At 7 MV/cm:
reduced field f = 0.1783
linear lowering qaE = 0.2800 eV
quadratic correction = 0.01589 eV
quadratic correction / kT = 0.618
all higher terms = 4.25e-05 eV
exact barrier = 0.7359 eV
exact barrier / kT = 28.64
current with linear barrier = 0.3757 mA/cm^2
current with exact barrier = 0.2021 mA/cm^2
ratio exact/linear = 0.538
slope d ln i/dE = 1.3792 per MV/cm
zero-field line slope = 1.5569 per MV/cm
curvature of ln i = -0.02565 per (MV/cm)^2
curvature, linear barrier = -3.4e-09 per (MV/cm)^2
GeO2 density used = 3.6 g/cm^3 (rough)
mobile share of oxide oxygen = 0.24
oxide growth rate = 0.152 nm/s
Neglected effects at 7 MV/cm:
back/forward jump ratio = 3.4e-10
prefactor, transition state = 0.9920
prefactor, strong friction = 0.9840
quantum rate factor (zero field) = 1.0415
spread of a cancelling bend, E->0 = 10.26 %
  its mean bend, 7 MV/cm = -0.03145 per (MV/cm)^2
  its slope variance = 0.01405 per (MV/cm)^2
  slope variance at E->0 = 0.02550 per (MV/cm)^2
  current-weighted mean of a / a = 1.100
bend left at 20 % spread / no spread = 0.262
15 % spread: bend turns down at 5.09 MV/cm
film thickness = 20 nm, permittivity = 6
uncompensated share of ion charge = 1e-05
  field change across film = 0.121 MV/cm
  change of ln i = 0.166
Joule power = 2.83 mW/cm^2
heat transfer used = 0.05 W/(cm^2 K)
  warming = 0.057 K
change of ln i per kelvin = 0.0958
electron mass in oxide = 0.5 m_e
injection barrier, leakage = ionic: 2.45 eV
field / rough breakdown field = 0.70
```
